\section*{Which k Points One EOM-CCSD Ground-State Run Can Reach}

\section{A decision before the band plot}

A ground-state CCSD calculation of a crystal has converged on a $\Gamma$-centred mesh, and a band plot along a path is wanted next. Most path points do not lie on the mesh. Can the stored amplitudes be passed to an equation-of-motion (EOM) step for each of them, or must more ground states be solved? The answer sets the cost of the plot, and it decides whether a band edge that the mesh misses is seen at all.

The belief examined here is that one ground-state run suffices for any $k$. It has a sound model behind it. In mean-field theory one converges a density, builds a one-body operator from it, and diagonalizes that operator wherever one likes. EOM-CCSD also has two stages, a ground state and then an eigenvalue problem labelled by $k$, so the same division of labour seems natural.

It does not carry over. A run on a mesh gives charged excitation energies at the mesh momenta and at their symmetry partners. Another $k$ needs a mesh that contains it, shifted or denser, with amplitudes solved on that mesh. Interpolation between computed points remains possible, but it is an approximation of a different kind.

\section{A mesh is a supercell with a boundary condition}

Take one dimension, lattice constant 1, and $N_k$ cells. The mesh with shift $s$ is
\begin{equation}
k_m=s+\frac{2\pi m}{N_k},\qquad m=0,\dots,N_k-1 .
\label{mesh}
\end{equation}
A Bloch wave on it varies from cell to cell as $e^{ik_mR}$. Advancing by the whole supercell gives
\begin{equation}
e^{ik_m(R+N_k)}=e^{ik_mR}\,e^{isN_k}\,e^{2\pi i m}=e^{isN_k}\,e^{ik_mR}.
\end{equation}
All orbitals of the mesh thus share one boundary phase, $e^{isN_k}$. A different shift means a different phase, hence a different many-electron Hamiltonian, unless the shifts differ by a multiple of $2\pi/N_k$. In that case the phase is unchanged and the points are merely relabelled.

Let $\mathcal T$ translate all electrons by one cell, with the boundary phase included. It commutes with $H$, and
\begin{equation}
\mathcal T c_k^\dagger\mathcal T^{-1}=e^{-ik}c_k^\dagger ,\qquad
\mathcal T c_k\mathcal T^{-1}=e^{ik}c_k .
\end{equation}
Assume a closed-shell reference $|0\rangle$ with a gap and full translation symmetry. With $i,j,l$ occupied and $a,b,c,d$ empty spin orbitals, the cluster operator is
\begin{equation}
T=\sum_{ia}t_i^a c_a^\dagger c_i+\frac14\sum_{ijab}t_{ij}^{ab}c_a^\dagger c_b^\dagger c_jc_i .
\end{equation}
A single excitation acquires the factor $e^{i(k_i-k_a)}$ under $\mathcal T$, and a double $e^{i(k_i+k_j-k_a-k_b)}$. Keep the terms whose factor is 1:
\begin{equation}
k_a=k_i,\qquad k_a+k_b=k_i+k_j\pmod{2\pi}.
\label{conserve}
\end{equation}
Then $T$ commutes with $\mathcal T$, and so does $\bar H=e^{-T}He^{T}$. The CCSD equations are
\begin{equation}
\langle\mu|\bar H|0\rangle=0
\label{cc}
\end{equation}
for all singles and doubles $\mu$. For a $\mu$ that violates (\ref{conserve}), the two states have different eigenvalues of $\mathcal T$, so the equation holds by symmetry and the omitted amplitudes may stay zero.

The transfers $k_a-k_i$ do not contain $s$. This can suggest that the amplitudes do not depend on it either. But the orbitals, their energies and the integrals in (\ref{cc}) are those at $k_m$, and they change with $s$.

\section{The EOM step stays on the mesh}

For electron removal the EOM-CCSD operator is
\begin{equation}
R(k)=\sum_i r_i c_i+\frac12\sum_{ijb}r_{ij}^{b}\,c_b^\dagger c_jc_i .
\label{R}
\end{equation}
Since $\bar H$ commutes with $\mathcal T$, its eigenvectors can be sorted by momentum. A hole of momentum $k$ requires
\begin{equation}
k_i=k,\qquad k_i+k_j-k_b=k\pmod{2\pi}.
\end{equation}
Inserting (\ref{mesh}) in the second condition gives
\begin{equation}
k_i+k_j-k_b=(s+s-s)+\frac{2\pi}{N_k}(m_i+m_j-m_b),
\end{equation}
which is again a mesh point. For an off-mesh target both parts of $R(k)$ are empty, and there is no matrix to diagonalize. For electron attachment the momentum $k_a+k_b-k_j$ has the same form, with the same result.

The truncation to singles and doubles is not to blame. Any state of $N_e$ electrons on the mesh has momentum $N_es$ plus a multiple of $2\pi/N_k$, and any state of $N_e-1$ electrons has $(N_e-1)s$ plus such a multiple. The difference is $s$ plus a multiple of $2\pi/N_k$. Exact diagonalization of the same supercell has the same restriction.

One might try to add the missing orbital by hand. The amplitudes then become the obstacle, as the diagonal one-hole element of $\bar H$ shows. In the ground state the doubles contribute
\begin{equation}
\langle0|HT_2|0\rangle=\frac14\sum_{ilcd}\langle il||cd\rangle t_{il}^{cd},
\end{equation}
where $\langle il||cd\rangle$ is the antisymmetrized integral. After an electron is removed from orbital $j$, the terms with $i=j$ or $l=j$ are gone. The two sets are equal by antisymmetry, so the diagonal removal energy changes by
\begin{equation}
\Delta\omega_j=-\frac12\sum_{lcd}\langle jl||cd\rangle t_{jl}^{cd}.
\label{loss}
\end{equation}
The coupling to the $r_{ij}^{b}$ part of (\ref{R}) can change the eigenvalue further. Every amplitude in (\ref{loss}) carries the index $j$, whose momentum is the target $k$. A run whose mesh lacks $k$ has not determined any of them.

\section{One cell: the amplitude as a function of k}

A half-filled chain with sites A and B in each cell makes this explicit. Its Hamiltonian, with spin indices suppressed in the hopping terms, is
\begin{align}
H={}&-\sum_R\left(t_1B_R^\dagger A_R+t_2B_R^\dagger A_{R+1}+\text{h.c.}\right)\nonumber\\
&+U\sum_{\text{sites}}n_\uparrow n_\downarrow .
\end{align}
A Bloch wave turns the hopping into
\begin{equation}
h(k)=-\begin{pmatrix}0&g^*\\ g&0\end{pmatrix},\qquad g(k)=t_1+t_2e^{ik}.
\end{equation}
The vectors $(1,\pm g/|g|)/\sqrt2$ have energies $\mp|g|$. The lower band is filled and puts weight $1/2$ on each site at every $k$, so the density per spin and site is $1/2$ on every mesh. The mean field adds the constant $U/2$. Measured from $U/2$, the mean-field valence band is $-|g(k)|$ at any $k$, with no mesh error. This is special to the model. In a general crystal the density and the exchange sum depend on the mesh, but the Fock operator can still be evaluated off it.

Now let $N_k=1$, so that the mesh is the single point $k=s$. Let $|0\rangle$ have both electrons in the lower orbital and $|D\rangle$ both in the upper one. In both states each site is doubly occupied with probability $1/4$, so both have interaction energy $2\cdot U/4=U/2$. The coupling is also $U/2$, because the upper and lower pair amplitudes have equal signs on each site: the relative minus sign on B is squared. The singly excited singlet $|S\rangle$ couples neither to $|0\rangle$ nor to $|D\rangle$, since there the minus sign enters once or three times and the two sites cancel. The singles equation $\langle S|H(1+T_2)|0\rangle=0$ therefore holds without any singles amplitude. Hence $T_1=0$. With $g$ now standing for $|g(k)|$ and $t$ for the one doubles amplitude, (\ref{cc}) reads
\begin{align}
0&=\langle D|(1-T)H(1+T)|0\rangle\nonumber\\
&=\frac U2+\left(2g+\frac U2\right)t-t\left(-2g+\frac U2\right)-\frac U2t^2\nonumber\\
&=\frac U2+4gt-\frac U2t^2 .
\end{align}
The root that vanishes as $U\to0$ is
\begin{equation}
t(k)=\frac{4g}{U}-\sqrt{\frac{16g^2}{U^2}+1}.
\label{t}
\end{equation}
The amplitude depends on $k$ through $g$. The ground-state energy is $-2g+U/2+(U/2)t$, and the one electron left after removal has energy $-g$. With $E_v=E(N_e)-E(N_e-1)-U/2$,
\begin{equation}
E_v(k)=-g+\frac U2t(k)=g-\sqrt{4g^2+\frac{U^2}{4}} .
\label{one}
\end{equation}
The correction to the mean field is the term (\ref{loss}) with its sign reversed, because $E_v=-\omega-U/2$, where $\omega$ is the removal energy. It is the whole correction here: only one electron is left, and no interaction couples its lower and upper orbitals. For $U\ll g$, expanding the root gives $t\simeq-U/(8g)$ and $E_v\simeq-g-U^2/(16g)$. The dependence on $k$ is present at the leading order of correlation. Amplitudes from one $k$ used at another would put the wrong $g$ into this correction.

\section{Three cells: a band edge the mesh misses}

Take $t_1=3$~eV, $t_2=1.5$~eV, $U=3$~eV and $N_k=3$. These are round model parameters. The $\Gamma$-centred mesh holds $0$ and $\pm2\pi/3$. The mean-field gap $2|g|$ is smallest at $k=\pi$, where $|g|=3-1.5=1.5$~eV, and this point is missing. Of the 27 momentum triples $(k_i,k_j,k_b)$ on the $\Gamma$-centred mesh, none reaches $\pi$. On the mesh shifted by $\pi/3$, nine do: $k_i$ and $k_j$ are free and $k_b$ is then fixed.

A path from $0$ to $\pi$ in steps of $\pi/6$ has seven points, $k=j\pi/6$. The mesh spacing is four steps, so the shifts are $j$ modulo 4, namely $0,1,2,3,0,1,2$. Complex conjugation of this real Hamiltonian reverses both $k$ and $s$ and leaves energies unchanged, so shift 3, equivalent to $-1$, is served by shift 1. Three ground-state runs cover seven points. The valence energies, in eV from $U/2$, are:

\begin{center}
\begin{tabular}{ccccc}
$k/\pi$ & $s/\pi$ & mean field & EOM & exact\\
0 & 0 & $-4.500$ & $-4.567$ & $-4.567$\\
1/6 & 1/6 & $-4.364$ & $-4.455$ & $-4.456$\\
1/3 & 1/3 & $-3.969$ & $-4.095$ & $-4.095$\\
1/2 & 1/6 & $-3.354$ & $-3.453$ & $-3.456$\\
2/3 & 0 & $-2.598$ & $-2.702$ & $-2.704$\\
5/6 & 1/6 & $-1.859$ & $-2.007$ & $-2.009$\\
1 & 1/3 & $-1.500$ & $-1.693$ & $-1.693$
\end{tabular}
\end{center}

``Exact'' means exact diagonalization of the same three-cell supercell, not of the infinite chain. EOM-CCSD deviates from it by at most 0.0025~eV on this path, so the mesh effects below are not truncation errors in disguise.

The conduction energy is $E_c=E(N_e+1)-E(N_e)-U/2$. Particle-hole symmetry gives $E_c(k)=-E_v(k)$, which the computed energies obey. The smallest direct gap on the $\Gamma$-centred mesh is therefore $2\times2.702=5.40$~eV, while at $\pi$ it is $2\times1.693=3.39$~eV. Reading the gap from the first run alone overestimates it by 2.0~eV relative to the value at $\pi$. This is plain sampling: the mean-field gaps at the two points, $5.20$ and $3.00$~eV, differ by 2.2~eV, and the larger correlation correction at $\pi$ takes back about 0.2~eV of that. The mean-field band could have been drawn at $\pi$ without a new run. The correlated one could not.

The ground states differ as well. For shifts $0$, $\pi/6$ and $\pi/3$ the correlation energy per cell is $-0.150$, $-0.159$ and $-0.173$~eV, and the norm of the amplitude vector is 0.191, 0.201 and 0.213. Changing the phases of the orbitals leaves this norm unchanged. The amplitude sets are therefore not one set written in different phase conventions.

\section{Three ways around a new run}

\subsection*{Forcing the wave into the old supercell}

A wave with $q=\pi$ can be written down on the three cells of the $\Gamma$-centred supercell. Its weight on mesh momentum $k$ is
\begin{equation}
w_k=\left|\frac13\sum_{R=0}^{2}e^{i(k-q)R}\right|^2 .
\end{equation}
For $k=0$ the sum is $1-1+1=1$, so $w=1/9$. For $k=2\pi/3$ it is $1+e^{-i\pi/3}+e^{-2\pi i/3}=1-i\sqrt3$, so $w=4/9$, and $k=4\pi/3$ gives the same. The wave is a mixture of momenta already present. With the cell vector $(1,1)/\sqrt2$ of the true state at $\pi$, its mean-field energy is
\begin{equation}
-\left[3+1.5\left(\frac19-\frac12\cdot\frac89\right)\right]=-2.5\ \text{eV},
\end{equation}
and not $-1.5$~eV. Its energy spread is 1.41~eV, so it is not an eigenstate.

\subsection*{Carrying the old amplitudes over}

One can use the orbitals of the mesh shifted by $\pi/3$ with the amplitudes of the $\Gamma$-centred run, matched by the index $m$. The result depends on the orbital phases and on how the momenta are matched. Here the A component is kept at a fixed phase and the B component follows $g/|g|$, which varies smoothly with $k$. The CCSD residual then has norm 0.99~eV instead of zero, and the valence eigenvalue at $\pi$ acquires an imaginary part of size 0.031~eV. Its real part is $-1.642$~eV instead of $-1.693$~eV. Two things meet to make it complex. Matching by $m$ breaks the pairing of $k$ with $-k$: index 0 is its own partner on the old mesh, but is paired with index 2 on the new one. And these phases make the integrals complex. With the phase of $g$ split evenly between A and B, the same matching gives a real value, $-1.653$~eV, and a residual of 0.59~eV. With the first phases and a matching that keeps the pairing, sending $k=0$ to $\pi$, the value is real too, $-1.615$~eV. For the first choice of phases and matching the error of 0.050~eV in the real part is small beside the band width, but it is 26\% of the correlation correction, $-1.693+1.500=-0.193$~eV, for which the coupled-cluster calculation was made. The error is measured against the three-cell result, which is not itself converged with the mesh: as shown below, the step from two to three mesh points still moves it by 0.036~eV. The comparison shows that old amplitudes do not reproduce the shifted run. Measured against the exact six-cell value, $-1.670$~eV, the carried-over result is 0.028~eV too high and the newly solved three-cell result 0.022~eV too low, so at this mesh size the two errors are of similar size.

\subsection*{Interpolating}

The two distinct energies of the $\Gamma$-centred run fix a curve $E=A+B\cos k$. From $E(0)=A+B$ and $E(2\pi/3)=A-B/2$ one finds $B=\tfrac23[E(0)-E(2\pi/3)]$, so that
\begin{equation}
E(\pi)=E(0)-2B=\frac{4E(2\pi/3)-E(0)}{3}.
\end{equation}
For the full band this gives $(-10.808+4.567)/3=-2.08$~eV, which is too low by 0.39~eV. A better choice is to interpolate the correlation correction and add it to the known mean-field energy. The corrections $-0.067$ and $-0.104$~eV give $-0.116$~eV at $\pi$, hence $E_v=-1.616$~eV. This is 0.076~eV above the three-cell EOM value at $\pi$, or 40\% of its correction. The two come from different shifts, so the difference also contains their finite-size errors. On a denser mesh such an interpolation may serve well, but its error has to be checked at a point that was actually computed.

\section{Shifting or refining}

A shift adds points but does not make the mesh denser. At $k=\pi$ the EOM valence energy is $-1.854$, $-1.728$ and $-1.693$~eV for one, two and three mesh points. The first value follows from (\ref{one}): $1.5-\sqrt{9+2.25}=-1.854$~eV. The second needs no shift, because a two-point $\Gamma$-centred mesh contains $\pi$. The last step still changes the energy by 0.036~eV. Exact diagonalization with four, five and six cells continues the trend with $-1.679$, $-1.673$ and $-1.670$~eV, so the three-cell gap of 3.39~eV at $\pi$ falls to 3.34~eV with six cells.

The table shows a related effect. The correction to the mean field is $-0.126$~eV at $\pi/3$, then $-0.099$~eV at $\pi/2$ and $-0.104$~eV at $2\pi/3$, and it grows again towards $\pi$. These neighbours come from three different shifts. The finite-size error varies with the shift and leaves a ripple on the assembled band. With six cells, exact diagonalization gives $-0.1008$, $-0.1045$ and $-0.1225$~eV at these three points: the dip at $\pi/3$, about 0.025~eV deep with three cells, is gone.

Refinement can also replace shifting. A six-point $\Gamma$-centred mesh contains the three-point meshes with shifts $0$ and $\pi/3$. By (\ref{conserve}) a double amplitude has three free momenta, so storage grows as $N_k^3$. A term such as $\sum_{cd}\langle ab||cd\rangle t_{ij}^{cd}$ sums over one more, so its work grows as $N_k^4$. At a fixed number of bands, doubling $N_k$ costs $2^4=16$ times one small run per iteration, whereas two shifted runs cost twice. The larger run buys a smaller finite-size error, if the trend at $\pi$ continues. The shifted runs buy path points at the old density.

In two or three dimensions the shift is a vector and the argument holds component by component. It relies on a gapped, translation-symmetric reference for every shift. In a metal the set of occupied orbitals can change with $s$, and the runs then need not join into one smooth band. The values of the table and of the main runs with one to three cells are in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
t1 = 3.0 eV, t2 = 1.5 eV, U = 3.0 eV, mesh points = 3
path points = 7, ground-state runs needed = 3
valence band, energies in eV from U/2:
k/pi   shift/pi  mean-field  EOM-CCSD  exact-model  1h-weight
0.0000  0.0000    -4.5000    -4.5668    -4.5667     0.9781
0.1667  0.1667    -4.3640    -4.4547    -4.4560     0.9836
0.3333  0.3333    -3.9686    -4.0947    -4.0954     0.9938
0.5000  0.1667    -3.3541    -3.4530    -3.4555     0.9902
0.6667  0.0000    -2.5981    -2.7020    -2.7042     0.9925
0.8333  0.1667    -1.8590    -2.0074    -2.0088     0.9960
1.0000  0.3333    -1.5000    -1.6928    -1.6930     0.9989
largest EOM-CCSD minus exact-model deviation = 0.0025 eV
shift/pi 0.0000: CCSD correlation energy per cell = -0.14984 eV, amplitude norm = 0.19127
shift/pi 0.1667: CCSD correlation energy per cell = -0.15911 eV, amplitude norm = 0.20081
shift/pi 0.3333: CCSD correlation energy per cell = -0.17273 eV, amplitude norm = 0.21290
momentum-allowed amplitudes = 39 of 117
largest momentum-forbidden amplitude = 3.5e-17
2h1p momentum triples reaching pi: Gamma mesh 0, shifted mesh 9, of 27
weights of forced k=pi wave on k=0, 2pi/3, 4pi/3: 0.1111 0.4444 0.4444
forced wave: mean-field energy = -2.5000 eV, spread = 1.4142 eV
smallest direct gap on Gamma-centred mesh = 5.4041 eV
direct gap at pi from shifted mesh = 3.3856 eV
valence energy at pi, new amplitudes = -1.6928 eV
valence energy at pi, old amplitudes = -1.6424 eV
CCSD residual norm with old amplitudes = 0.9894 eV
valence energy at pi, band interpolated = -2.0805 eV
valence energy at pi, correction interpolated = -1.6164 eV
valence energy at pi for 1, 2, 3 mesh points = -1.8541, -1.7283, -1.6928 eV
weak-coupling EOM errors at U = 0.4, 0.2 eV = 2.387e-07, 1.393e-08 eV; ratio = 17.13
\end{verbatim}
